# Light-hole and heavy-hole masses with and without spin-orbit coupling: verification in Python

```python
"""
Result under test: [001] inverse masses m0/m of a zincblende valence band.
  spin-orbit on : g1-2*g2 (heavy), g1+2*g2 (light), g1 (split-off)
  spin-orbit off: g1-2*g2 (two orbital branches), g1+4*g2 (one branch)
at fixed Luttinger parameters g1, g2, g3.
Symbols: delta = spin-orbit splitting (eV), k = wave number (1/nm),
c = hbar^2/(2 m0) (eV nm^2), e = c k^2 (eV), gap = band gap (eV),
ep = Kane energy (eV), c_lin = strength of the linear-k term (eV nm).
Energies are electron energies; the valence bands curve downwards.
Material parameters are rough typical values for CdTe.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kT = const.k * 300.0 / const.e
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]

g1, g2, g3 = 5.0, 1.6, 1.9
delta, gap, ep = 0.9, 1.5, 20.0
c_lin = 0.002
eps_inf, eps_static, phonon = 7.0, 10.0, 0.021

# Orbital angular momentum in the X, Y, Z basis, and Pauli matrices
orb = np.zeros((3, 3, 3), complex)
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orb[i, j, l] = -1j
    orb[i, l, j] = 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(orb[i], pauli[i]) for i in range(3))
Z_AXIS = np.array([0.0, 0.0, 1.0])


def six_band(kvec, so):
    """Valence matrix in X, Y, Z times spin."""
    L, M, N = -(g1 + 4 * g2), -(g1 - 2 * g2), -6 * g3
    h = N * np.outer(kvec, kvec)
    for i in range(3):
        h[i, i] = L * kvec[i]**2 + M * (kvec @ kvec - kvec[i]**2)
    return np.kron(c * h, np.eye(2)) + so / 3 * LS


def inverse_masses(ham, k):
    """m0/m of each sorted level, from energies at k and at zero."""
    return (np.linalg.eigvalsh(ham(0.0)) - np.linalg.eigvalsh(ham(k))) / (c * k**2)


# Projection on J=3/2 against the angular-momentum form of the Hamiltonian
m = np.array([1.5, 0.5, -0.5, -1.5])
jplus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
J = [(jplus + jplus.T) / 2, (jplus - jplus.T) / 2j, np.diag(m)]
ls_val, ls_vec = np.linalg.eigh(LS)
assert np.allclose(ls_val, [-2, -2, 1, 1, 1, 1])
quartet = ls_vec[:, 2:]
for kv in np.random.default_rng(1).normal(size=(5, 3)):
    hj = -(g1 + 2.5 * g2) * (kv @ kv) * np.eye(4, dtype=complex)
    for i in range(3):
        hj += 2 * g2 * kv[i]**2 * J[i] @ J[i]
        j = (i + 1) % 3
        hj += 2 * g3 * kv[i] * kv[j] * (J[i] @ J[j] + J[j] @ J[i])
    projected = quartet.conj().T @ six_band(kv, 0.0) @ quartet
    assert np.allclose(np.linalg.eigvalsh(projected), c * np.linalg.eigvalsh(hj))

# Main result by diagonalization
heavy, light_on, light_off = g1 - 2 * g2, g1 + 2 * g2, g1 + 4 * g2
on = inverse_masses(lambda k: six_band(k * Z_AXIS, delta), 0.01)
off = inverse_masses(lambda k: six_band(k * Z_AXIS, 0.0), 0.01)
assert np.allclose(on, np.repeat([g1, light_on, heavy], 2), atol=1e-3)
assert np.allclose(off, np.repeat([light_off, heavy, heavy], 2), atol=1e-6)

# Fixed k with vanishing splitting: the bands exchange character
tiny = inverse_masses(lambda k: six_band(k * Z_AXIS, 1e-7), 0.3)
assert np.allclose(tiny, np.repeat([light_off, heavy, heavy], 2), atol=1e-3)


# Closed dispersion of the coupled light-hole and split-off bands.
# The conduction band enters only through the fixed g1, g2. Treated explicitly,
# it raises the energy lowering at kT from 0.9 % to roughly 2.5-3 % and moves
# the halfway point down to k of about 1 1/nm and 0.2-0.3 eV.
def coupled_bands(e):
    root = np.sqrt(delta**2 - 4 * delta * g2 * e + 36 * g2**2 * e**2)
    centre = -delta / 2 - (g1 + g2) * e
    return centre - root / 2, centre + root / 2


def levels_at(e):
    k = np.sqrt(e / c)
    return np.linalg.eigvalsh(six_band(k * Z_AXIS, delta)) - delta / 3


for e in (0.001, 0.05, 0.3, 2.0):
    assert np.allclose(levels_at(e)[[0, 2]], coupled_bands(e), atol=1e-10)
e_half = delta / (9 * g2)
step = 1e-5
slope_half = -(levels_at(e_half + step)[2] - levels_at(e_half - step)[2]) / (2 * step)
assert abs(slope_half - (light_on + heavy) / 2) < 1e-5
hole_half = -levels_at(e_half)[2]
assert abs(hole_half - (g1 + g2) * e_half) < 1e-10
e_thermal = kT / light_on
nonparabolic = 1 + levels_at(e_thermal)[2] / kT
leading = 8 * g2**2 * e_thermal / (delta * light_on)
assert abs(nonparabolic / leading - 1) < 0.05


# Full-band check: sp3 nearest-neighbour crystal with round parameters.
# This model has no linear-k term at the valence edge. Equal spin-orbit strength
# on both atoms removes spin-orbit mixing between valence and distant bands.
def tight_binding(k, so):
    lattice, ss, sp, pps, ppp = 0.65, -1.2, 2.0, 2.8, -0.7
    hop = np.zeros((4, 4), complex)
    for signs in ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]):
        u = np.array(signs) / np.sqrt(3)
        bond = np.zeros((4, 4))
        bond[0, 0] = ss
        bond[0, 1:] = sp * u
        bond[1:, 0] = -sp * u
        bond[1:, 1:] = ppp * np.eye(3) + (pps - ppp) * np.outer(u, u)
        hop += bond * np.exp(1j * k * signs[2] * lattice / 4)
    h = np.block([[np.diag([-10.0, 0, 0, 0]), hop],
                  [hop.conj().T, np.diag([-1.0, 5, 5, 5])]])
    atom_so = np.zeros((8, 8), complex)
    atom_so[2:, 2:] = so / 3 * LS
    return np.kron(h, np.eye(2)) + np.kron(np.eye(2), atom_so)


tb_so = 0.002
tb_off = inverse_masses(lambda k: tight_binding(k, 0.0), 1e-3)[2:8]
tb_on = inverse_masses(lambda k: tight_binding(k, tb_so), 1e-3)[2:8]
tb_g2 = (tb_off[0] - tb_off[5]) / 6
tb_g1 = tb_off[5] + 2 * tb_g2
assert tb_g2 > 0.3
assert np.allclose(tb_off[2:], tb_off[5], atol=1e-4)
tb_predicted = np.repeat([tb_g1, tb_g1 + 2 * tb_g2, tb_g1 - 2 * tb_g2], 2)
# tolerance covers the finite ratio of splitting to gap
assert np.allclose(tb_on, tb_predicted, atol=0.01)


# Finite gap: explicit s-like conduction band added to X, Y, Z
def eight_band(k, so):
    h = np.zeros((4, 4), complex)
    h[0, 0] = gap + delta / 3 + c * k**2
    h[1, 1] = h[2, 2] = -heavy * c * k**2
    h[3, 3] = (ep / gap - light_off) * c * k**2
    h[0, 3] = 1j * np.sqrt(c * ep) * k
    h[3, 0] = -h[0, 3]
    full = np.kron(h, np.eye(2))
    full[2:, 2:] += so / 3 * LS
    return full


gap_light_off = light_off - ep / gap + ep / (gap + delta / 3)
gap_split = g1 - ep / (3 * gap) + ep / (3 * (gap + delta))
kane_on = inverse_masses(lambda k: eight_band(k, delta), 0.005)[:6]
kane_off = inverse_masses(lambda k: eight_band(k, 0.0), 0.005)[:6]
assert np.allclose(kane_on, np.repeat([gap_split, light_on, heavy], 2), atol=2e-3)
assert np.allclose(kane_off, np.repeat([gap_light_off, heavy, heavy], 2), atol=2e-3)

# Linear-k term allowed by spin-orbit coupling without inversion symmetry
k_lin = c_lin / (2 * g2 * c)
asym = J[0] @ J[0] - J[1] @ J[1]
for k in (0.3 * k_lin, k_lin, 5 * k_lin):
    e = c * k**2
    h4 = -(g1 + 2.5 * g2) * e * np.eye(4) + 2 * g2 * e * J[2] @ J[2]
    h4 = h4 + c_lin * k / np.sqrt(3) * (J[2] @ asym + asym @ J[2])
    half_split = np.sqrt((2 * g2 * e)**2 + (c_lin * k)**2)
    expected = -g1 * e + np.repeat([-half_split, half_split], 2)
    assert np.allclose(np.linalg.eigvalsh(h4), expected, atol=1e-13, rtol=1e-8)

# Anisotropy: the [111] direction
diagonal = np.ones(3) / np.sqrt(3)
on111 = inverse_masses(lambda k: six_band(k * diagonal, delta), 0.01)
off111 = inverse_masses(lambda k: six_band(k * diagonal, 0.0), 0.01)
assert np.allclose(on111, np.repeat([g1, g1 + 2*g3, g1 - 2*g3], 2), atol=1e-3)
assert np.allclose(off111, np.repeat([g1 + 4*g3, g1 - 2*g3, g1 - 2*g3], 2), atol=1e-6)

# Weak-coupling phonon dressing of one simple band: mass factor 1 + alpha/6,
# for slow carriers at low temperature. Coupling among the J=3/2 bands is left
# out; with it the rises along [001] are about 16 % (heavy) and 18 % (light),
# so the one-band value for the light hole is too small by a factor of three.
p = 0.1
shift = quad(lambda q: np.arctanh(2*p*q / (1 + q*q)) / (np.pi*p*q), 0, np.inf,
             epsabs=1e-11, epsrel=1e-11)[0]
assert abs((shift - 1) / p**2 - 1 / 6) < 0.002


def phonon_alpha(inverse_mass):
    return np.sqrt(rydberg / (inverse_mass * phonon)) * (1/eps_inf - 1/eps_static)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Rough CdTe inputs")
show("gamma1", g1, digits=1)
show("gamma2", g2, digits=1)
show("gamma3", g3, digits=1)
show("splitting Delta", delta, "eV", 1)
show("gap Eg", gap, "eV", 1)
show("Kane energy Ep", ep, "eV", 0)
show("linear-k strength C", c_lin * 1000, "meV nm", 1)
show("high-frequency permittivity", eps_inf, digits=0)
show("static permittivity", eps_static, digits=0)
show("LO phonon energy", phonon * 1000, "meV", 0)
show("hbar^2/(2 m0)", c, "eV nm^2", 5)
print("[001] inverse masses m0/m, six-band diagonalization")
show("on, heavy", on[5], digits=3)
show("on, light", on[2], digits=3)
show("on, split-off", on[0], digits=3)
show("off, heavy (two branches)", off[5], digits=3)
show("off, light", off[0], digits=3)
show("heavy mass, on and off", 1 / on[5], "m0", 3)
show("light mass, on", 1 / on[2], "m0", 3)
show("light mass, off", 1 / off[0], "m0", 3)
print("Delta = 1e-7 eV at fixed k = 0.3 1/nm")
show("former light-hole band, m0/m", tiny[2], digits=3)
show("former split-off band, m0/m", tiny[0], digits=3)
print("Light-hole band at Delta = 0.9 eV, without conduction-band nonparabolicity")
show("halfway point, c k^2", e_half, "eV")
show("halfway point, k", np.sqrt(e_half / c), "1/nm", 3)
show("halfway point, hole energy", hole_half, "eV")
show("halfway point, slope m0/m", slope_half, digits=3)
show("kT at 300 K", kT * 1000, "meV", 2)
show("energy lowering at kT", 100 * nonparabolic, "%", 2)
print("Tight-binding crystal, m0/m")
show("off, heavy", tb_off[5], digits=3)
show("off, light", tb_off[0], digits=3)
show("gamma1 from these", tb_g1, digits=3)
show("gamma2 from these", tb_g2, digits=3)
show("weak splitting used", tb_so * 1000, "meV", 1)
show("on, light: predicted", tb_predicted[2], digits=3)
show("on, light: computed", tb_on[2], digits=3)
show("on, split-off: computed", tb_on[0], digits=3)
print("Neglected effects")
show("finite gap: off, light m0/m", kane_off[0], digits=3)
show("finite gap: off, light mass", 1 / kane_off[0], "m0", 3)
show("finite gap: on, split-off m0/m", kane_on[0], digits=3)
show("linear-k crossover k", k_lin, "1/nm")
show("linear-k energy there", 1000 * c_lin * k_lin, "meV")
show("[111] heavy m0/m, on and off", on111[5], digits=3)
show("[111] light m0/m, on", on111[2], digits=3)
show("[111] light m0/m, off", off111[0], digits=3)
show("one-band phonon mass rise, heavy", 100 * phonon_alpha(heavy) / 6, "%", 1)
show("one-band phonon mass rise, light on (interband coupling triples it)", 100 * phonon_alpha(light_on) / 6, "%", 1)
print("OK")
```

Printed output:

```
Rough CdTe inputs
gamma1: 5.0
gamma2: 1.6
gamma3: 1.9
splitting Delta: 0.9 eV
gap Eg: 1.5 eV
Kane energy Ep: 20 eV
linear-k strength C: 2.0 meV nm
high-frequency permittivity: 7
static permittivity: 10
LO phonon energy: 21 meV
hbar^2/(2 m0): 0.03810 eV nm^2
[001] inverse masses m0/m, six-band diagonalization
on, heavy: 1.800
on, light: 8.200
on, split-off: 5.000
off, heavy (two branches): 1.800
off, light: 11.400
heavy mass, on and off: 0.556 m0
light mass, on: 0.122 m0
light mass, off: 0.088 m0
Delta = 1e-7 eV at fixed k = 0.3 1/nm
former light-hole band, m0/m: 1.800
former split-off band, m0/m: 11.400
Light-hole band at Delta = 0.9 eV, without conduction-band nonparabolicity
halfway point, c k^2: 0.0625 eV
halfway point, k: 1.281 1/nm
halfway point, hole energy: 0.4125 eV
halfway point, slope m0/m: 5.000
kT at 300 K: 25.85 meV
energy lowering at kT: 0.88 %
Tight-binding crystal, m0/m
off, heavy: 2.032
off, light: 8.236
gamma1 from these: 4.100
gamma2 from these: 1.034
weak splitting used: 2.0 meV
on, light: predicted: 6.168
on, light: computed: 6.170
on, split-off: computed: 4.097
Neglected effects
finite gap: off, light m0/m: 9.178
finite gap: off, light mass: 0.109 m0
finite gap: on, split-off m0/m: 3.333
linear-k crossover k: 0.0164 1/nm
linear-k energy there: 0.0328 meV
[111] heavy m0/m, on and off: 1.200
[111] light m0/m, on: 8.800
[111] light m0/m, off: 12.600
one-band phonon mass rise, heavy: 13.6 %
one-band phonon mass rise, light on (interband coupling triples it): 6.3 %
OK
```
